**Efros-Shklovskii hopping: random networks and an oxide film**

The program examines the law ln(ρ/ρ₀) = (T_ES/T)^{1/2}, with T_ES = βK/(k_Bξ), for a density of states αε²/K³. Here ε is the site energy from the Fermi level, K = e²/(4πε₀ε_r), ξ is the localization length, and β is a number set by percolation. It asserts that the right-hand side of the mean-field closure, with the quadratic density inserted, has a logarithmic slope of 2 and that random networks give temperature exponents near 1/2 for the quadratic gap and 1/4 for a flat density. The fitted values are 0.491 and 0.248. It also asserts that the threshold doubles between two boxes related by scaling, with and without a limited pair attraction, and that the mean spatial share of near-critical hops is close to 1/3. Kirchhoff resistances of two networks are asserted to lie between their cut and path bounds. For uncorrelated sites the output gives β ≈ 7.8, with a sampling error of about 0.1. The extrapolation from two boxes adds an error of several percent, and periodic boxes without electrodes give about 7.5. For the rough oxide parameters T_ES is about 5200 K with the uncorrelated β, and about 1900 K with β = 2.8, an input meant to allow for Coulomb correlations. With the uncorrelated β the active band reaches the nominal gap half-width at about 15 K. This is not a sharp limit of the law: the closure density for this film departs from the quadratic form well below that energy, so the printed resistivity ratios hold only if the quadratic form is assumed throughout the active band.

## Program and output

```python
"""Efros-Shklovskii hopping in three dimensions.

Result under test: for a density of states g = alpha*E^2/K^3 the hopping
resistivity obeys ln(rho/rho0) = (T_ES/T)^(1/2), T_ES = beta*K/(kB*xi).
E: site energy from the Fermi level; K = e^2/(4 pi eps0 eps_r);
xi: localization length; hop resistance = R0*exp(2r/xi + E_pair/kT).
The network tests use reduced units: K = 1, xi = 1, temp = kB*T*xi/K.
eta: smallest exponent at which the allowed hops span the sample.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.sparse import coo_matrix, diags
from scipy.sparse.csgraph import connected_components, shortest_path
from scipy.sparse.linalg import spsolve
from scipy.spatial import cKDTree

rng = np.random.default_rng(20)
ALPHA = 3 / np.pi


def make_sites(power, amplitude, width, length):
    """Random sites with g = amplitude*|E|^power for |E| < width."""
    density = 2 * amplitude * width ** (power + 1) / (power + 1)
    number = rng.poisson(density * length ** 3)
    size = np.sort(width * rng.random(number) ** (1 / (power + 1)))
    return rng.random((number, 3)) * length, size * rng.choice([-1, 1], number)


def make_bonds(pos, energy, length, temp, cap, attraction=False):
    """All hops with exponent <= cap; the last two nodes are electrodes."""
    size = np.abs(energy)
    count = np.searchsorted(size, cap * temp)
    first, second, dist = [], [], []
    edges = np.linspace(0, cap, 13)
    for low, high in zip(edges[:-1], edges[1:]):
        a, b = np.searchsorted(size, [low * temp, high * temp])
        if a == b:
            continue
        found = cKDTree(pos[a:b]).sparse_distance_matrix(
            cKDTree(pos[:b]), (cap - low) / 2, output_type="ndarray")
        i, j = found["i"] + a, found["j"]
        once = j < i
        first.append(i[once])
        second.append(j[once])
        dist.append(found["v"][once])
    if not first:
        first, second, dist = [np.zeros(0, int)], [np.zeros(0, int)], [np.zeros(0)]
    i, j, r = map(np.concatenate, (first, second, dist))
    ei, ej = energy[i], energy[j]
    pair = (np.abs(ei) + np.abs(ej) + np.abs(ei - ej)) / 2
    if attraction:
        # Trial: attraction lowers opposite-sign pairs, but never below
        # the energy of the more distant level.
        lowered = np.maximum(pair - 1 / r, np.maximum(np.abs(ei), np.abs(ej)))
        pair = np.where(ei * ej < 0, lowered, pair)
    sites = np.arange(count)
    left = 2 * pos[:count, 0] + size[:count] / temp
    right = 2 * (length - pos[:count, 0]) + size[:count] / temp
    u = np.concatenate([i, sites, sites])
    v = np.concatenate([j, np.full(count, count), np.full(count, count + 1)])
    w = np.concatenate([2 * r + pair / temp, left, right])
    spatial = np.concatenate([2 * r, np.full(2 * count, np.nan)])
    keep = np.flatnonzero(w <= cap)
    keep = keep[np.argsort(w[keep])]
    return u[keep], v[keep], w[keep], spatial[keep], count + 2


def clusters(u, v, nodes):
    graph = coo_matrix((np.ones(len(u)), (u, v)), shape=(nodes, nodes))
    return connected_components(graph.tocsr(), directed=False)[1]


def critical_exponent(pos, energy, length, temp, width, attraction=False):
    cap = 8.0
    while True:
        u, v, w, spatial, nodes = make_bonds(
            pos, energy, length, temp, cap, attraction)
        label = clusters(u, v, nodes)
        if label[-1] == label[-2]:
            break
        cap *= 1.1
        assert cap < 100
    low, high = 0, len(w)
    while high - low > 1:
        middle = (low + high) // 2
        label = clusters(u[:middle], v[:middle], nodes)
        if label[-1] == label[-2]:
            high = middle
        else:
            low = middle
    eta = w[high - 1]
    assert eta * temp < width      # the sampled energy band was wide enough
    near = (w > 0.9 * eta) & (w <= eta) & np.isfinite(spatial)
    return eta, np.mean(spatial[near] / w[near])


def average(power, amplitude, width, length, temp, samples, attraction=False):
    rows = []
    for _ in range(samples):
        pos, energy = make_sites(power, amplitude, width, length)
        rows.append(critical_exponent(
            pos, energy, length, temp, width, attraction))
    rows = np.array(rows)
    return rows[:, 0].mean(), rows[:, 0].std(ddof=1) / samples ** 0.5, rows[:, 1].mean()


# 1. Closure for the gap: logarithmic slope of its right-hand side.
def closure_log_density(log_energy):
    e = np.exp(log_energy)
    value = quad(lambda y: np.exp(3 * y) / (e + np.exp(y)) ** 3,
                 -25, 0, points=[log_energy], limit=300, epsabs=1e-11)[0]
    return -0.5 * (4 * np.pi / 3) * ALPHA * value


center = np.log(1e-5)
gap_slope = (closure_log_density(center + 0.05)
             - closure_log_density(center - 0.05)) / 0.1
assert abs(gap_slope - 2) < 2e-3

# 2. Temperature exponent in one fixed box, quadratic gap and flat density.
WIDTH = 0.85
temps = np.array([0.06, 0.03, 0.015])
gap_runs = [average(2, ALPHA, WIDTH, 60.0, t, n)
            for t, n in zip(temps, (6, 8, 12))]
gap_eta = np.array([run[0] for run in gap_runs])
gap_power = -np.polyfit(np.log(temps), np.log(gap_eta), 1)[0]
flat_temps = np.array([0.08, 0.02, 0.005])
flat_eta = np.array([average(0, 0.03, 1.0, 60.0, t, 10)[0]
                     for t in flat_temps])
flat_power = -np.polyfit(np.log(flat_temps), np.log(flat_eta), 1)[0]
# Tolerances cover the drift caused by the finite box and sampling noise.
assert abs(gap_power - 1 / 2) < 0.04
assert abs(flat_power - 1 / 4) < 0.03

# 3. Quarter temperature in a doubled box must double the exponent.
small_eta, small_err, _ = average(2, ALPHA, WIDTH, 30.0, 0.06, 24)
scale_ratio = gap_eta[2] / small_eta
assert abs(scale_ratio - 2) < 0.08
pull_hot = average(2, ALPHA, WIDTH, 30.0, 0.06, 16, True)[0]
pull_cold = average(2, ALPHA, WIDTH, 60.0, 0.015, 10, True)[0]
pull_ratio = pull_cold / pull_hot
assert abs(pull_ratio - 2) < 0.08
assert pull_hot < small_eta

# 4. Mean spatial share of the exponent for near-critical hops.
share = gap_runs[0][2]
assert abs(share - 1 / 3) < 0.01

# 5. Coefficient beta, extrapolated linearly in 1/length.
eta_limit = 2 * gap_eta[0] - small_eta
eta_limit_err = np.hypot(2 * gap_runs[0][1], small_err)
beta = eta_limit ** 2 * temps[0]
beta_err = 2 * eta_limit * eta_limit_err * temps[0]
beta_pull = beta * (pull_hot / small_eta) ** 2


# 6. Kirchhoff resistance against the path and cut bounds.
def network_resistance(length, temp):
    pos, energy = make_sites(2, ALPHA, WIDTH, length)
    eta = critical_exponent(pos, energy, length, temp, WIDTH)[0]
    u, v, w, _, nodes = make_bonds(pos, energy, length, temp, eta + 3)
    conductance = np.exp(-w)
    half = coo_matrix((conductance, (u, v)), shape=(nodes, nodes)).tocsr()
    adjacency = (half + half.T).tocsr()
    laplacian = (diags(np.asarray(adjacency.sum(axis=1)).ravel())
                 - adjacency).tocsr()
    label = clusters(u, v, nodes)
    inner = np.flatnonzero(label[:-2] == label[-2])
    volt = np.zeros(nodes)
    volt[-2] = 1.0
    source = adjacency[inner][:, [nodes - 2]].toarray().ravel()
    volt[inner] = spsolve(laplacian[inner][:, inner].tocsc(), source)
    log_r = -np.log(np.sum(conductance * (volt[u] - volt[v]) ** 2))
    tol = 1e-10
    below = w < eta - tol
    side = clusters(u[below], v[below], nodes)
    inside = side == side[-2]
    assert not inside[-1]
    lower = -np.log(conductance[inside[u] != inside[v]].sum())
    path = w <= eta + tol
    graph = coo_matrix((np.ones(path.sum()), (u[path], v[path])),
                       shape=(nodes, nodes)).tocsr()
    steps = shortest_path(graph, directed=False, unweighted=True,
                          indices=nodes - 2)[-1]
    upper = eta + np.log(steps)
    assert lower - 1e-4 <= log_r <= upper + 1e-4
    return eta, lower, log_r, upper


hot_net = network_resistance(20.0, 0.06)
cold_net = network_resistance(40.0, 0.015)

# 7. Worked example: oxygen-deficient hafnium oxide, rough parameters.
eps_r, xi, bare_cm, band, film, gate = 25.0, 1.0, 3e21, 0.3, 100.0, 5.0
beta_rough = 2.8
kB = const.k / const.e                                        # eV/K
K = const.e / (4 * np.pi * const.epsilon_0 * eps_r) * 1e9     # eV nm
t_es = beta * K / (kB * xi)
t_es_rough = beta_rough * K / (kB * xi)
T = np.array([4.0, 8.0])
eta = np.sqrt(t_es / T)
log_ratio = eta[0] - eta[1]
eta_rough = np.sqrt(t_es_rough / T)
active = eta * kB * T
gap = np.sqrt(bare_cm * 1e-21 * K ** 3 / ALPHA)
t_end = gap ** 2 * xi / (beta * K * kB)
hop = eta * xi / 6
field = kB * T[0] / (hop[0] * 1e-7) / 1e6
assert T[1] < t_end and eta[0] * xi / 2 < film / 4

print(f"closure slope of ln g: {gap_slope:.4f}")
print(f"alpha: {ALPHA:.4f}")
for t, run in zip(temps, gap_runs):
    print(f"gap, reduced T {t:.3f}: eta {run[0]:.2f} +- {run[1]:.2f}")
print(f"fitted power, quadratic gap: {gap_power:.3f}")
for t, value in zip(flat_temps, flat_eta):
    print(f"flat, reduced T {t:.3f}: eta {value:.2f}")
print(f"fitted power, flat density: {flat_power:.3f}")
print(f"half box, reduced T 0.060: eta {small_eta:.2f} +- {small_err:.2f}")
print(f"eta ratio, T/4 and doubled box: {scale_ratio:.3f}")
print(f"same ratio with limited attraction: {pull_ratio:.3f}")
print(f"spatial share of near-critical hops: {share:.4f}")
print(f"beta, uncorrelated sites: {beta:.2f} +- {beta_err:.2f} (sampling)")
print(f"beta with limited attraction: {beta_pull:.2f}")
for name, net in (("hot", hot_net), ("cold", cold_net)):
    print(f"{name} network: eta {net[0]:.2f}, ln(R/R0) {net[2]:.2f}")
    print(f"  cut bound {net[1]:.2f}, path bound {net[3]:.2f}")
print(f"relative permittivity: {eps_r:.0f}")
print(f"localization length: {xi:.1f} nm")
print(f"bare trap density: {bare_cm:.1e} /(eV cm3)")
print(f"trap band width: {band:.1f} eV")
print(f"trap concentration: {bare_cm * band:.1e} /cm3")
print(f"film thickness: {film:.0f} nm")
print(f"K: {K * 1e3:.2f} meV nm")
print(f"T_ES: {t_es:.0f} K")
for k in range(2):
    print(f"T = {T[k]:.0f} K: exponent {eta[k]:.2f}, hop {hop[k]:.2f} nm")
    print(f"  active band half-width {active[k] * 1e3:.2f} meV")
print(f"ln[rho(4 K)/rho(8 K)]: {log_ratio:.2f}")
print(f"rho(4 K)/rho(8 K): {np.exp(log_ratio):.1e}")
print(f"rough interacting beta (input): {beta_rough:.1f}")
print(f"T_ES with it: {t_es_rough:.0f} K")
print(f"ln resistivity ratio with it: {eta_rough[0] - eta_rough[1]:.2f}")
print(f"gap half-width: {gap * 1e3:.2f} meV")
print(f"temperature where the active band reaches the gap edge: {t_end:.1f} K")
print(f"mean near-critical hop energy at 4 K: {2 * active[0] / 3 * 1e3:.2f} meV")
print(f"pair attraction at that hop: {K / hop[0] * 1e3:.2f} meV")
print(f"ln ratio change, prefactor as 1/T: {np.log(T[1] / T[0]):.2f}")
print(f"field where e*F*hop = kT, 4 K: {field:.1e} MV/cm")
print(f"voltage on the film at that field: {field * film * 100:.2f} mV")
print(f"xi times cube root of concentration: "
      f"{xi * (bare_cm * band * 1e-21) ** (1 / 3):.2f}")
print(f"longest hop at 4 K: {eta[0] * xi / 2:.1f} nm")
print(f"trap-network decay exponent, {gate:.0f} nm layer: {2 * gate / xi:.1f}")
print("verified")
```

It prints:

```
closure slope of ln g: 1.9999
alpha: 0.9549
gap, reduced T 0.060: eta 11.37 +- 0.04
gap, reduced T 0.030: eta 15.82 +- 0.09
gap, reduced T 0.015: eta 22.46 +- 0.09
fitted power, quadratic gap: 0.491
flat, reduced T 0.080: eta 9.31
flat, reduced T 0.020: eta 13.27
flat, reduced T 0.005: eta 18.52
fitted power, flat density: 0.248
half box, reduced T 0.060: eta 11.31 +- 0.05
eta ratio, T/4 and doubled box: 1.985
same ratio with limited attraction: 2.010
spatial share of near-critical hops: 0.3285
beta, uncorrelated sites: 7.83 +- 0.12 (sampling)
beta with limited attraction: 6.68
hot network: eta 11.45, ln(R/R0) 9.73
  cut bound 6.01, path bound 14.09
cold network: eta 23.58, ln(R/R0) 22.35
  cut bound 19.42, path bound 26.07
relative permittivity: 25
localization length: 1.0 nm
bare trap density: 3.0e+21 /(eV cm3)
trap band width: 0.3 eV
trap concentration: 9.0e+20 /cm3
film thickness: 100 nm
K: 57.60 meV nm
T_ES: 5235 K
T = 4 K: exponent 36.18, hop 6.03 nm
  active band half-width 12.47 meV
T = 8 K: exponent 25.58, hop 4.26 nm
  active band half-width 17.64 meV
ln[rho(4 K)/rho(8 K)]: 10.60
rho(4 K)/rho(8 K): 4.0e+04
rough interacting beta (input): 2.8
T_ES with it: 1872 K
ln resistivity ratio with it: 6.34
gap half-width: 24.50 meV
temperature where the active band reaches the gap edge: 15.4 K
mean near-critical hop energy at 4 K: 8.31 meV
pair attraction at that hop: 9.55 meV
ln ratio change, prefactor as 1/T: 0.69
field where e*F*hop = kT, 4 K: 5.7e-04 MV/cm
voltage on the film at that field: 5.72 mV
xi times cube root of concentration: 0.97
longest hop at 4 K: 18.1 nm
trap-network decay exponent, 5 nm layer: 10.0
verified
```
